# Why Boron Amorphizes Silicon Less Readily Than Arsenic: a numerical check

```python
"""Why boron amorphizes silicon less readily than arsenic.
Result under test: surviving damage has the ceiling
    n_inf = G*((1-f)/k_s + f/k_c),   G = flux*nu/N,
and amorphization needs n_inf > n_a. Here nu = displaced atoms per nm of
ion path, f = fraction of them in pockets, k_s and k_c = recovery rates of
isolated defects and pockets, N = atomic density, n_a = threshold fraction.
nu and f come from a binary-collision simulation of recoil cascades.
The difference between the ions is tested to come mainly from nu, not f.
Energies in eV, lengths in nm, times in s, temperatures in K.
"""
import math
import random
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

random.seed(12345)
rng = np.random.default_rng(12345)
COULOMB = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9      # eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9     # nm
KB = sc.k / sc.e                                         # eV/K

# Model parameters
DENSITY = 50.0        # atoms per nm^3
E_DISP = 15.0         # displacement threshold
LINK = 1.0            # vacancies closer than this are joined
SHORT_LINK = 0.5      # stricter definition, for comparison
POCKET = 5            # smallest pocket, in vacancies
FLUX = 0.01           # ions per nm^2 per s
ATTEMPT = 1e13        # 1/s
E_ISO, E_POCKET = 0.6, 0.9
N_AMORPH = 0.1        # critical damaged fraction of atoms
T_ROOM = 300.0
ATOMS = {"B": (5, 10.81), "Si": (14, 28.085), "As": (33, 74.922)}
STEP = DENSITY ** (-1 / 3)
P_MAX = STEP / math.sqrt(math.pi)
N_STEPS = 74
TRACK = N_STEPS * STEP


def universal(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))


nodes, weights = np.polynomial.legendre.leggauss(64)
ANGLE = (nodes + 1) * math.pi / 4
WEIGHT = weights * math.pi / 4


def sin2_half(eps, b, screening=universal):
    """sin^2(theta/2) from the classical orbit integral, reduced units."""
    eps, b = np.broadcast_arrays(np.asarray(eps, float), np.asarray(b, float))
    low, high = np.zeros(b.shape), b + 1 / eps
    for _ in range(90):
        mid = (low + high) / 2
        outside = mid * mid - mid * screening(mid) / eps - b * b > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    x0 = high[..., None]
    u = np.sin(ANGLE)
    radial = (1 - screening(x0 / u) * u / (x0 * eps[..., None])
              - (b[..., None] * u / x0) ** 2)
    integral = np.sum(WEIGHT * np.cos(ANGLE)
                      / np.sqrt(np.maximum(radial, 1e-18)), axis=-1)
    return np.clip(np.cos(b / high * integral) ** 2, 1e-14, 1.0)


def area(y, x):
    """Trapezoidal integral."""
    return float(np.sum((y[1:] + y[:-1]) / 2 * np.diff(x)))


def pair(name):
    """Screening length, reduced energy per eV, and transfer factor on Si."""
    z1, m1 = ATOMS[name]
    z2, m2 = ATOMS["Si"]
    a = 0.8854 * BOHR / (z1 ** 0.23 + z2 ** 0.23)
    scale = a * m2 / ((m1 + m2) * z1 * z2 * COULOMB)
    return a, scale, 4 * m1 * m2 / (m1 + m2) ** 2


# Test of the orbit integral: pure Coulomb scattering has a closed result
for eps, b in ((0.1, 2.0), (1.0, 0.7), (5.0, 0.1)):
    numeric = float(sin2_half(eps, b, np.ones_like))
    assert abs(numeric * (1 + (2 * eps * b) ** 2) - 1) < 1e-6

# Test of screened scattering: published fit to universal nuclear stopping
b_fine = np.geomspace(1e-5, 30, 1500)
stopping_error = 0.0
for eps in (0.1, 1.0, 5.0):
    numeric = eps * area(sin2_half(eps, b_fine) * 2 * b_fine, b_fine)
    fit = math.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps ** 0.21226 + 0.19593 * eps ** 0.5))
    stopping_error = max(stopping_error, abs(numeric / fit - 1))
assert stopping_error < 0.10   # the fit itself is good to some per cent

# Scattering table for the cascade simulation
LE = np.linspace(math.log(1e-4), math.log(20), 90)
LB = np.linspace(math.log(1e-3), math.log(14), 120)
TABLE = np.log(sin2_half(np.exp(LE)[:, None], np.exp(LB)[None, :])).tolist()
E0, DE = float(LE[0]), float(LE[1] - LE[0])
B0, DB = float(LB[0]), float(LB[1] - LB[0])


def lookup(eps, b):
    s = (math.log(eps) - E0) / DE
    t = max(0.0, (math.log(b + 1e-12) - B0) / DB)
    i, j = min(int(s), 88), min(int(t), 118)
    s, t = s - i, t - j
    r0, r1 = TABLE[i], TABLE[i + 1]
    value = ((1 - s) * ((1 - t) * r0[j] + t * r0[j + 1])
             + s * ((1 - t) * r1[j] + t * r1[j + 1]))
    return min(1.0, math.exp(value))


A_SI, SCALE_SI, _ = pair("Si")

# Mean path of a silicon recoil between displacing collisions: the link
# distance must have this scale, or single damaged regions fall apart
spacing = {}
p_grid = np.linspace(1e-6, P_MAX, 3000)
for recoil in (100.0, 1000.0):
    T = recoil * sin2_half(recoil * SCALE_SI, p_grid / A_SI)
    sigma = area(np.where(T > E_DISP, 2 * math.pi * p_grid, 0), p_grid)
    spacing[recoil] = 1 / (DENSITY * sigma)
    assert 0.5 < spacing[recoil] / LINK < 2


def cascade(energy, position, direction, vacancies):
    """Follow a silicon recoil and all its descendants."""
    rand = random.random
    vacancies.append(position)
    stack = [(energy, *position, *direction)]
    while stack:
        e, x, y, z, ux, uy, uz = stack.pop()
        while e > E_DISP:
            x, y, z = x + STEP * ux, y + STEP * uy, z + STEP * uz
            p = P_MAX * math.sqrt(rand())
            s2 = lookup(e * SCALE_SI, p / A_SI)
            transfer = e * s2
            azimuth = 2 * math.pi * rand()
            c, s = math.cos(azimuth), math.sin(azimuth)
            h = math.hypot(ux, uy)
            if h < 1e-6:
                nx, ny, nz = c, s, 0.0
            else:
                nx = (c * uy + s * uz * ux) / h
                ny = (-c * ux + s * uz * uy) / h
                nz = -s * h
            along, across = math.sqrt(s2), math.sqrt(1 - s2)
            if transfer > E_DISP:
                site = (x + p * nx, y + p * ny, z + p * nz)
                # if the projectile stays behind it refills the empty site
                if e - transfer > E_DISP:
                    vacancies.append(site)
                stack.append((transfer, *site, along * ux + across * nx,
                              along * uy + across * ny,
                              along * uz + across * nz))
            e -= transfer
            ux, uy, uz = (across * ux - along * nx, across * uy - along * ny,
                          across * uz - along * nz)


def ion_track(name, energy):
    a, scale, gamma = pair(name)
    vacancies = []
    for k in range(N_STEPS):
        p = P_MAX * math.sqrt(random.random())
        s2 = lookup(energy * scale, p / a)
        transfer = gamma * energy * s2
        if transfer > E_DISP:
            w = 2 * math.pi * random.random()
            c, s = math.cos(w), math.sin(w)
            q = math.sqrt(1 - s2)
            cascade(transfer, (p * c, p * s, k * STEP),
                    (q * c, q * s, math.sqrt(s2)), vacancies)
    return np.array(vacancies, float).reshape(-1, 3)


def pocket_sizes(points, link=LINK):
    """Size of the connected group that each vacancy belongs to."""
    n = len(points)
    if n == 0:
        return np.zeros(0, int)
    box = np.array([1000.0, 1000.0, TRACK])
    wrapped = np.mod(points, box)
    wrapped = np.where(wrapped >= box, 0.0, wrapped)
    links = cKDTree(wrapped, boxsize=box).query_pairs(
        link, output_type="ndarray")
    graph = coo_matrix((np.ones(len(links)), (links[:, 0], links[:, 1])),
                       shape=(n, n))
    labels = connected_components(graph, directed=False)[1]
    return np.bincount(labels)[labels]


def fraction(sizes, minimum):
    """Pooled pocket fraction and its standard error over tracks."""
    count = np.array([len(s) for s in sizes])
    inside = np.array([np.sum(s >= minimum) for s in sizes])
    f = inside.sum() / count.sum()
    return f, math.sqrt(np.sum((inside - f * count) ** 2)) / count.sum()


# Grouping test, including a link across the periodic boundary
sample = np.array([[1, 1, 0.1], [1, 1, TRACK - 0.1], [1, 1, 5.0]])
assert pocket_sizes(sample).tolist() == [2, 2, 1]

# Cascade test: energy bound, and defect number proportional to energy
efficiency = []
for recoil in (1000.0, 2000.0):
    numbers = []
    for _ in range(60):
        found = []
        cascade(recoil, (0.0, 0.0, 0.0), (0.0, 0.0, 1.0), found)
        assert len(found) <= recoil / E_DISP
        numbers.append(len(found))
    efficiency.append(np.mean(numbers) * 2 * E_DISP / recoil)
assert abs(efficiency[0] / efficiency[1] - 1) < 0.15

# Separate silicon recoils: all defects and pocket defects per eV
recoil_grid = np.geomspace(15.1, 16500, 15)
all_per_ev, pocket_per_ev = [], []
for recoil in recoil_grid:
    runs = int(min(200, max(6, 20000 / recoil)))
    total = inside = 0
    for _ in range(runs):
        found = []
        cascade(float(recoil), (0.0, 0.0, 0.0), (0.0, 0.0, 1.0), found)
        total += len(found)
        inside += int(np.sum(pocket_sizes(np.array(found)) >= POCKET))
    all_per_ev.append(total / runs / recoil)
    pocket_per_ev.append(inside / runs / recoil)

CASES = {"B 20 keV": ("B", 2e4, 400), "B 5 keV": ("B", 5e3, 250),
         "As 20 keV": ("As", 2e4, 25)}
tracks, sizes, nu, nu_err, f, f_err = {}, {}, {}, {}, {}, {}
stop, nu_quad, f_fold = {}, {}, {}
for key, (name, energy, number) in CASES.items():
    tracks[key] = [ion_track(name, energy) for _ in range(number)]
    sizes[key] = [pocket_sizes(t) for t in tracks[key]]
    per_nm = np.array([len(t) for t in tracks[key]]) / TRACK
    nu[key] = per_nm.mean()
    nu_err[key] = per_nm.std(ddof=1) / math.sqrt(number)
    f[key], f_err[key] = fraction(sizes[key], POCKET)
    a, scale, gamma = pair(name)
    p = np.geomspace(1e-6, P_MAX, 4000)
    T = gamma * energy * sin2_half(energy * scale, p / a)
    ring = 2 * math.pi * p * DENSITY
    made = np.where(T > E_DISP, np.maximum(1, 0.4 * T / E_DISP), 0)
    stop[key] = area(T * ring, p)
    nu_quad[key] = area(made * ring, p)
    spectrum = np.where(T > E_DISP, T * ring, 0)
    folded = [area(spectrum * np.interp(np.log(T), np.log(recoil_grid), y), p)
              for y in (pocket_per_ev, all_per_ev)]
    f_fold[key] = folded[0] / folded[1]
B, B5, AS = CASES
# Production ratio: simulated cascades against impact-parameter quadrature;
# tolerance covers sampling noise and the simple defect-number law
assert abs((nu[AS] / nu[B]) / (nu_quad[AS] / nu_quad[B]) - 1) < 0.25

# Boron pockets come from separate recoils: folded against whole tracks;
# 0.05 allows for sampling and interpolation of the recoil data
assert abs(f[B] - f_fold[B]) < 4 * f_err[B] + 0.05

# For minimum sizes of 5, 10 and 20 vacancies, arsenic leaves more pocket
# damage per length, and the production ratio outweighs the ratio of pocket
# fractions; this need not hold if only much larger pockets count
by_size = {m: (fraction(sizes[B], m), fraction(sizes[AS], m))
           for m in (5, 10, 20)}
for (fb, eb), (fa, ea) in by_size.values():
    error = math.sqrt((nu[AS] * ea) ** 2 + (fa * nu_err[AS]) ** 2
                      + (nu[B] * eb) ** 2 + (fb * nu_err[B]) ** 2)
    assert nu[AS] * fa - nu[B] * fb > 3 * error
    assert nu[AS] / nu[B] * fb > fa
# Pocket fractions under the stricter link distance, for comparison
f_short = {key: fraction([pocket_sizes(t, SHORT_LINK) for t in tracks[key]],
                         POCKET)[0] for key in (B, AS)}

# Random thinning of arsenic damage to boron's density destroys pockets,
# while real boron damage, grouped by recoils, keeps them
thin = [pocket_sizes(t[rng.random(len(t)) < nu[B] / nu[AS]])
        for t in tracks[AS]]
f_thin = fraction(thin, POCKET)[0]
assert f_thin < 0.5 * f[AS] and f_thin < 0.5 * f[B]


def rates(temp):
    return (ATTEMPT * math.exp(-E_ISO / (KB * temp)),
            ATTEMPT * math.exp(-E_POCKET / (KB * temp)))


def ceiling(nu_value, f_value, temp=T_ROOM):
    ks, kc = rates(temp)
    return FLUX * nu_value / DENSITY * ((1 - f_value) / ks + f_value / kc)


def integrate(key, temp, t_end):
    """Time of reaching the threshold (or None) and the final damage."""
    ks, kc = rates(temp)
    g = FLUX * nu[key] / DENSITY

    def change(t, n):
        return [(1 - f[key]) * g - ks * n[0], f[key] * g - kc * n[1]]

    def reached(t, n):
        return n[0] + n[1] - N_AMORPH
    reached.terminal = True
    out = solve_ivp(change, (0, t_end), [0.0, 0.0], method="Radau",
                    events=reached, rtol=1e-8, atol=1e-12)
    assert out.success
    hit = out.t_events[0]
    return (float(hit[0]) if len(hit) else None), float(out.y[:, -1].sum())


k_iso, k_pocket = rates(T_ROOM)
top = {key: ceiling(nu[key], f[key]) for key in CASES}
assert top[B] < N_AMORPH and top[B5] < N_AMORPH < top[AS]
# Exchanging the pocket fractions must not change either outcome
assert ceiling(nu[B], f[AS]) < N_AMORPH < ceiling(nu[AS], f[B])
for key in (B, B5):
    hit, final = integrate(key, T_ROOM, 20 / k_pocket)
    assert hit is None and abs(final / top[key] - 1) < 1e-4
g_as = FLUX * nu[AS] / DENSITY
t_formula = -math.log(1 - N_AMORPH * k_pocket / (f[AS] * g_as)) / k_pocket
t_numeric, _ = integrate(AS, T_ROOM, 20 / k_pocket)
assert t_numeric is not None and abs(t_formula / t_numeric - 1) < 0.02

# Critical temperatures: closed formula against root of the full ceiling
t_crit = {}
for key in CASES:
    g = FLUX * nu[key] / DENSITY
    t_crit[key] = E_POCKET / (KB * math.log(ATTEMPT * N_AMORPH / (f[key] * g)))
    root = brentq(lambda t: math.log(ceiling(nu[key], f[key], t) / N_AMORPH),
                  150, 600)
    assert abs(root - t_crit[key]) < 0.5
assert t_crit[B] < T_ROOM < t_crit[AS]

# With recovery frozen, both amorphize and only production matters
T_COLD = 150.0
cold = {key: integrate(key, T_COLD, 1e5)[0] for key in (B, AS)}
assert None not in cold.values()
assert abs((cold[B] / cold[AS]) / (nu[AS] / nu[B]) - 1) < 0.01

# Live isolated defects from different ions seldom lie within link distance
meeting = (FLUX * nu[AS] * (1 - f[AS]) / k_iso) * 4 * math.pi / 3 * LINK ** 3
assert meeting < 0.05

print(f"Atomic density {DENSITY:.0f} nm^-3; displacement energy {E_DISP:.0f} eV")
print(f"Link distance {LINK} nm; smallest pocket {POCKET} vacancies")
print(f"Si recoil path between displacements: {spacing[100.0]:.2f} nm at "
      f"100 eV, {spacing[1000.0]:.2f} nm at 1 keV")
print(f"Track length {TRACK:.2f} nm; free path {STEP:.4f} nm")
print(f"Flux {FLUX} nm^-2 s^-1; attempt rate {ATTEMPT:.0e} s^-1")
print(f"Recovery energies: isolated {E_ISO} eV, pocket {E_POCKET} eV")
print(f"Amorphization threshold {N_AMORPH} of atoms; temperature {T_ROOM:.0f} K")
print(f"Largest deviation from stopping fit {100*stopping_error:.1f} %")
print(f"Defects*2*E_d/T at 1 and 2 keV: {efficiency[0]:.3f}, {efficiency[1]:.3f}")
for key in CASES:
    print(f"{key}: tracks {CASES[key][2]}, max transfer fraction "
          f"{pair(CASES[key][0])[2]:.3f}")
    print(f"  nuclear energy loss {stop[key]:.1f} eV/nm")
    print(f"  nu = {nu[key]:.2f} +- {nu_err[key]:.2f} per nm")
    print(f"  pocket fraction f = {f[key]:.3f} +- {f_err[key]:.3f}; "
          f"from separate recoils {f_fold[key]:.3f}")
    print(f"  generation rate G = {FLUX*nu[key]/DENSITY:.3e} s^-1")
    print(f"  damage ceiling at 300 K = {top[key]:.4f} of atoms")
    print(f"  critical temperature = {t_crit[key]:.1f} K")
for m, ((fb, eb), (fa, ea)) in by_size.items():
    print(f"Minimum size {m}: f_B {fb:.3f} +- {eb:.3f}, "
          f"f_As {fa:.3f} +- {ea:.3f}")
    print(f"  ceilings: B {ceiling(nu[B], fb):.4f}, "
          f"As {ceiling(nu[AS], fa):.4f} of atoms")
print(f"Link {SHORT_LINK} nm, minimum size {POCKET}: f_B {f_short[B]:.3f}, "
      f"f_As {f_short[AS]:.3f}")
print(f"  ceilings: B {ceiling(nu[B], f_short[B]):.4f}, "
      f"As {ceiling(nu[AS], f_short[AS]):.4f} of atoms")
print(f"Ratios As/B at 20 keV: nu {nu[AS]/nu[B]:.2f}, f {f[AS]/f[B]:.2f}, "
      f"nu*f {nu[AS]*f[AS]/(nu[B]*f[B]):.1f}")
print(f"nu ratio As/B from quadrature {nu_quad[AS]/nu_quad[B]:.2f}")
print(f"As damage thinned to B density: f = {f_thin:.4f}")
print(f"Lifetimes at 300 K: isolated {1/k_iso:.3e} s, pocket {1/k_pocket:.1f} s")
print(f"Ceiling, B nu with As f: {ceiling(nu[B], f[AS]):.4f} of atoms")
print(f"Ceiling, As nu with B f: {ceiling(nu[AS], f[B]):.4f} of atoms")
print(f"Ceiling, As nu with f=0: {ceiling(nu[AS], 0.0):.2e} of atoms")
print(f"Flux at which 20 keV B reaches threshold at 300 K: "
      f"{FLUX*N_AMORPH/top[B]:.3f} nm^-2 s^-1")
print(f"As critical time: formula {t_formula:.2f} s, numeric {t_numeric:.2f} s")
print(f"As critical fluence {FLUX*t_numeric:.4f} nm^-2 = "
      f"{FLUX*t_numeric*1e14:.3e} cm^-2")
print(f"As displacements per atom at threshold {g_as*t_numeric:.4f}")
print(f"Critical fluences at {T_COLD:.0f} K: B {FLUX*cold[B]:.3f}, "
      f"As {FLUX*cold[AS]:.4f} nm^-2")
print(f"Mean live isolated neighbours within link distance, As: {meeting:.2e}")
print("success")
```

Running it gives:

```
Atomic density 50 nm^-3; displacement energy 15 eV
Link distance 1.0 nm; smallest pocket 5 vacancies
Si recoil path between displacements: 0.56 nm at 100 eV, 0.74 nm at 1 keV
Track length 20.09 nm; free path 0.2714 nm
Flux 0.01 nm^-2 s^-1; attempt rate 1e+13 s^-1
Recovery energies: isolated 0.6 eV, pocket 0.9 eV
Amorphization threshold 0.1 of atoms; temperature 300 K
Largest deviation from stopping fit 2.3 %
Defects*2*E_d/T at 1 and 2 keV: 0.870, 0.867
B 20 keV: tracks 400, max transfer fraction 0.803
  nuclear energy loss 64.6 eV/nm
  nu = 1.97 +- 0.16 per nm
  pocket fraction f = 0.740 +- 0.009; from separate recoils 0.709
  generation rate G = 3.949e-04 s^-1
  damage ceiling at 300 K = 0.0385 of atoms
  critical temperature = 292.0 K
B 5 keV: tracks 250, max transfer fraction 0.803
  nuclear energy loss 86.3 eV/nm
  nu = 2.62 +- 0.13 per nm
  pocket fraction f = 0.733 +- 0.009; from separate recoils 0.674
  generation rate G = 5.242e-04 s^-1
  damage ceiling at 300 K = 0.0506 of atoms
  critical temperature = 294.2 K
As 20 keV: tracks 25, max transfer fraction 0.793
  nuclear energy loss 1099.6 eV/nm
  nu = 29.49 +- 3.11 per nm
  pocket fraction f = 0.843 +- 0.007; from separate recoils 0.783
  generation rate G = 5.898e-03 s^-1
  damage ceiling at 300 K = 0.6544 of atoms
  critical temperature = 317.1 K
Minimum size 5: f_B 0.740 +- 0.009, f_As 0.843 +- 0.007
  ceilings: B 0.0385, As 0.6544 of atoms
Minimum size 10: f_B 0.517 +- 0.015, f_As 0.690 +- 0.012
  ceilings: B 0.0269, As 0.5354 of atoms
Minimum size 20: f_B 0.277 +- 0.017, f_As 0.432 +- 0.022
  ceilings: B 0.0144, As 0.3354 of atoms
Link 0.5 nm, minimum size 5: f_B 0.182, f_As 0.223
  ceilings: B 0.0095, As 0.1731 of atoms
Ratios As/B at 20 keV: nu 14.93, f 1.14, nu*f 17.0
nu ratio As/B from quadrature 17.26
As damage thinned to B density: f = 0.0000
Lifetimes at 300 K: isolated 1.201e-03 s, pocket 131.6 s
Ceiling, B nu with As f: 0.0438 of atoms
Ceiling, As nu with B f: 0.5748 of atoms
Ceiling, As nu with f=0: 7.08e-06 of atoms
Flux at which 20 keV B reaches threshold at 300 K: 0.026 nm^-2 s^-1
As critical time: formula 21.83 s, numeric 21.83 s
As critical fluence 0.2183 nm^-2 = 2.183e+13 cm^-2
As displacements per atom at threshold 0.1287
Critical fluences at 150 K: B 2.532, As 0.1696 nm^-2
Mean live isolated neighbours within link distance, As: 2.33e-04
success
```
